# Cyclic Voltammetry on an Expanding Grid and the Randles–Sevcik Peak: test program

```python
# Cyclic voltammetry of a reversible dissolved couple R <-> O + n e at a plane.
# Result under test: the forward peak current density is
#   j_peak = psi_max * n F c sqrt(D_R a),   a = n F v / (R T),
# where psi(u) is the half-derivative of the logistic function G(u), and
# u = n F E/(R T) + ln sqrt(D_O/D_R), E measured from the formal potential.
# Simulation grid: x_k = L (exp(k delta) - 1); its leading error, equal D, is
#   delta^2 [psi/16 + lam G'/8 + lam^2 psi'/8] - dtheta^2 psi''/6,
# with lam = L sqrt(a/D) and dtheta the step of n F E/(R T).
# Units: cm, s, V, A, mol/cm3. Anodic current is positive.
import math
import numpy as np
from scipy import constants, integrate, optimize, special

FARADAY = constants.e * constants.N_A
TEMPERATURE = 298.15
F_RT = FARADAY / (constants.R * TEMPERATURE)
HALF_WINDOW = 0.3          # V, sweep from -0.3 to +0.3 and back
SPAN = 0.06                # cm, least depth of the grid
D_RED, D_OX = 7.0e-6, 6.0e-6
BULK = 1.0e-6              # mol/cm3
SCAN = 0.1                 # V/s
STRETCH = 5.0e-4           # cm, the length L of the grid


def logistic_derivative(u, order):
    s = special.expit(u)
    first = s * (1 - s)
    return first * (1, 1 - 2 * s, 1 - 6 * s + 6 * s * s)[order - 1]


def exact_wave(u, derivative=0):
    """psi or its derivatives by quadrature, with s = w^2 in the Abel integral."""
    w = np.arange(-9, 9.001, 0.02)
    u = np.atleast_1d(np.asarray(u, float))
    values = logistic_derivative(u[:, None] - w**2, derivative + 1)
    return values.sum(axis=1) * 0.02 / math.sqrt(math.pi)


def simulate(scan=SCAN, d_red=D_RED, d_ox=D_RED, electrons=1, delta=0.05,
             stretch=STRETCH, steps=4800, rate=math.inf):
    """Return E, current density and the two surface concentrations."""
    count = math.ceil(math.log(1 + SPAN / stretch) / delta)
    h = np.diff(stretch * np.expm1(delta * np.arange(count + 1)))
    width = (h[1:] + h[:-1]) / 2
    dt = 4 * HALF_WINDOW / scan / steps
    potential = HALF_WINDOW - np.abs(
        4 * HALF_WINDOW * np.arange(steps + 1) / steps - 2 * HALF_WINDOW)
    diffusivity = np.array([d_red, d_ox])
    inverse, slope = [], []
    for d in diffusivity:
        left, right = d / (h[:-1] * width), d / (h[1:] * width)
        matrix = (np.diag(1.5 + dt * (left + right))
                  - dt * np.diag(right[:-1], 1) - dt * np.diag(left[1:], -1))
        inverse.append(np.linalg.inv(matrix))
        slope.append(dt * left[0] * inverse[-1][:, 0])
    inverse, slope = np.array(inverse), np.array(slope)
    # surface flux of each species = a - b * (surface deviation from bulk)
    b = diffusivity / h[0] * (1 - slope[:, 0]) + 0.75 * h[0] / dt
    now = np.zeros((2, count))
    before = now.copy()
    flux = np.zeros(steps + 1)
    surface = np.zeros((steps + 1, 2))
    surface[0] = BULK, 0.0
    for k in range(1, steps + 1):
        known = 2 * now - 0.5 * before
        free = np.matmul(inverse, known[:, 1:, None])[:, :, 0]
        a = diffusivity / h[0] * free[:, 0] + h[0] / (2 * dt) * known[:, 0]
        theta = electrons * F_RT * potential[k]
        ratio = math.exp(theta)
        slowness = math.exp(theta / 2) / rate
        j = ((ratio * (BULK + a[0] / b[0]) - a[1] / b[1])
             / (slowness + ratio / b[0] + 1 / b[1]))
        edge = np.array([(a[0] - j) / b[0], (a[1] + j) / b[1]])
        before, now = now, np.empty_like(now)
        now[:, 0] = edge
        now[:, 1:] = free + slope * edge[:, None]
        flux[k] = j
        surface[k] = BULK + edge[0], edge[1]
    return potential, electrons * FARADAY * flux, surface


def top(potential, current):
    """Height and potential of a maximum, by a parabola through three points."""
    k = int(np.argmax(current))
    low, mid, high = current[k - 1:k + 2]
    shift = 0.5 * (low - high) / (low - 2 * mid + high)
    return (mid - 0.25 * (low - high) * shift,
            potential[k] + shift * (potential[k + 1] - potential[k]))


def peaks(run):
    half = len(run[0]) // 2
    forward = top(run[0][:half + 1], run[1][:half + 1])
    backward = top(run[0][half:], -run[1][half:])
    return forward, backward


def current_scale(scan=SCAN, d_red=D_RED, electrons=1):
    return electrons * FARADAY * BULK * math.sqrt(
        d_red * electrons * F_RT * scan)


# The exact wave: quadrature against its exponential series, then its peak.
for u in (-3.0, -1.5, -0.7):
    k = np.arange(1, 200)
    series = np.sum((-1.0)**(k + 1) * np.sqrt(k) * np.exp(k * u))
    assert abs(series - exact_wave(u)[0]) < 1e-10
u_peak = optimize.brentq(lambda u: exact_wave(u, 1)[0], 0.5, 2.0)
psi_peak = exact_wave(u_peak)[0]

# Scaling of the simulated peak with scan rate, diffusivities and electrons.
cases = [dict(), dict(scan=0.3), dict(scan=1.0), dict(d_red=3e-6, d_ox=3e-6),
         dict(d_ox=D_RED / 4), dict(electrons=2)]
runs = [simulate(**case) for case in cases]
for case, run in zip(cases, runs):
    height, place = peaks(run)[0]
    keys = {key: val for key, val in case.items() if key != "d_ox"}
    assert abs(height / (psi_peak * current_scale(**keys)) - 1) < 1e-3
    xi = math.sqrt(case.get("d_ox", D_RED) / case.get("d_red", D_RED))
    expected = (u_peak - math.log(xi)) / (case.get("electrons", 1) * F_RT)
    assert abs(place - expected) < 2e-4
mixed = runs[4][2]
invariant = (mixed[:, 0] + 0.5 * mixed[:, 1]) / BULK
assert np.max(np.abs(invariant - 1)) < 2e-3
exponent = math.log(peaks(runs[2])[0][0] / peaks(runs[0])[0][0]) / math.log(10)

# Whole triangular sweep against the Abel integral.
theta_start, tau_turn = -F_RT * HALF_WINDOW, 2 * F_RT * HALF_WINDOW
theta_turn = -theta_start


def returning_wave(tau):
    """psi at dimensionless time tau after the reversal of the sweep."""
    total, split = math.sqrt(tau + tau_turn), math.sqrt(tau)
    back = integrate.quad(lambda w: -logistic_derivative(
        theta_turn - tau + w * w, 1), 0, split, epsabs=1e-11, limit=200)[0]
    ahead = integrate.quad(lambda w: logistic_derivative(
        theta_turn + tau - w * w, 1), split, total, epsabs=1e-11, limit=200)[0]
    start = special.expit(theta_start) / math.sqrt(math.pi * (tau + tau_turn))
    return 2 / math.sqrt(math.pi) * (back + ahead) + start


base = runs[0]
half = len(base[0]) // 2
for volts in (0.2, 0.05, 0.0, -0.03, -0.1, -0.25):
    k = half + round((HALF_WINDOW - volts) / (2 * HALF_WINDOW) * half)
    wanted = returning_wave(F_RT * (HALF_WINDOW - base[0][k]))
    assert abs(base[1][k] / current_scale() - wanted) < 5e-4
best = optimize.minimize_scalar(returning_wave, method="bounded",
                                bounds=(F_RT * 0.25, F_RT * 0.40),
                                options=dict(xatol=1e-6))
exact_gap = u_peak / F_RT - (HALF_WINDOW - best.x / F_RT)
base_peaks = peaks(base)
assert abs(base_peaks[0][1] - base_peaks[1][1] - exact_gap) < 1e-4

# Error of the expanding grid along the forward wave, for two stretch lengths.
unit_length = math.sqrt(D_RED / (F_RT * SCAN))


def grid_error(u, delta, stretch):
    lam = stretch / unit_length
    return delta**2 * (exact_wave(u) / 16 + lam * logistic_derivative(u, 1) / 8
                       + lam**2 * exact_wave(u, 1) / 8)


step_theta = F_RT * 4 * HALF_WINDOW / 4800
for delta, stretch in ((0.1, STRETCH), (0.05, 5 * STRETCH)):
    run = simulate(delta=delta, stretch=stretch)
    theta = F_RT * run[0][:half + 1]
    part = (theta > -2) & (theta < 4)
    u = theta[part]
    found = run[1][:half + 1][part] / current_scale() - exact_wave(u)
    wanted = grid_error(u, delta, stretch) - step_theta**2 / 6 * exact_wave(u, 2)
    assert np.max(np.abs(found - wanted)) < 0.05 * np.max(np.abs(wanted))

# Convergence when the spacing ratio and the first spacing shrink together.
deltas = (0.4, 0.2, 0.1, 0.05)
heights = [peaks(simulate(delta=d))[0][0] / current_scale() for d in deltas]
errors = [height - psi_peak for height in heights]
assert 3.5 < errors[1] / errors[2] < 4.5 and 3.5 < errors[2] / errors[3] < 4.5
extrapolated = (4 * heights[3] - heights[2]) / 3
assert abs(extrapolated - psi_peak) < 1e-5

# Plateau when only the first spacing shrinks, at a fixed spacing ratio.
fixed = math.log(1.25)
stretches = (5e-4, 5e-5, 5e-6)
plateau = [peaks(simulate(delta=fixed, stretch=s))[0][0]
           / current_scale() / psi_peak - 1 for s in stretches]
assert abs(plateau[2] / (fixed**2 / 16) - 1) < 0.1
assert plateau[2] > 0.9 * plateau[1]

# Error of the time step at a fixed potential on one grid.
sample = []
for steps in (1200, 2400):
    run = simulate(steps=steps)
    sample.append(np.interp(0.028, run[0][:steps // 2 + 1],
                            run[1][:steps // 2 + 1]) / current_scale())
coarse = F_RT * 4 * HALF_WINDOW / 1200
time_wanted = -coarse**2 / 8 * exact_wave(0.028 * F_RT, 2)[0]
assert abs((sample[0] - sample[1]) / time_wanted - 1) < 0.1

# Worked example, and the same cell with a finite electron-transfer rate.
example = simulate(d_ox=D_OX)
(ex_height, ex_anodic), (ex_back, ex_cathodic) = peaks(example)
RATE = 0.1                 # cm/s
slow = peaks(simulate(d_ox=D_OX, rate=RATE))
kinetic_number = RATE / math.sqrt(D_RED * F_RT * SCAN)
h_theta = 0.01
theta = np.arange(theta_start + h_theta, 4.0, h_theta)
m = np.arange(len(theta) + 1)
weight = 2 * math.sqrt(h_theta / math.pi) * np.diff(np.sqrt(m))
volterra = np.zeros(len(theta))
for k, th in enumerate(theta):
    history = np.dot(weight[1:k + 1][::-1], volterra[:k])
    ahead = kinetic_number * math.exp(th / 2)
    back = kinetic_number * math.exp(-th / 2) / math.sqrt(D_OX / D_RED)
    volterra[k] = ((ahead * (1 - history) - back * history)
                   / (1 + (ahead + back) * weight[0]))
assert abs(slow[0][0] / current_scale() / volterra.max() - 1) < 1e-3


# Edge of a disc: flux near the rim of a half-plane, lengths in decay lengths.
def rim_flux(t):           # flux times 2t, with distance from the rim t^2
    return 2 * t * special.erf(t) + 2 * math.exp(-t * t) / math.sqrt(math.pi)


for x in (0.3, 2.0):
    parts = [integrate.quad(lambda t: special.k0(abs(x - t * t)) * rim_flux(t),
                            lo, hi, limit=300)[0]
             for lo, hi in ((0, math.sqrt(x)), (math.sqrt(x), math.sqrt(x + 40)))]
    assert abs(sum(parts) / math.pi - 1) < 1e-5
excess = integrate.quad(lambda t: rim_flux(t) - 2 * t, 0, 8)[0]
assert abs(excess - 0.5) < 1e-8

RADIUS, CAPACITANCE, RESISTANCE = 0.15, 20e-6, 20.0
CONDUCTIVITY, CHARGE, CONVECTION = 0.1, 4, 0.025
area = math.pi * RADIUS**2
edge_share = (2 * excess * special.expit(u_peak) * unit_length
              / (RADIUS * psi_peak))
charging_share = CAPACITANCE * SCAN / ex_height
migration_share = CHARGE * FARADAY * F_RT * D_RED * BULK / CONDUCTIVITY
reach = math.sqrt(math.pi * D_RED * 4 * HALF_WINDOW / SCAN)
first_spacing = STRETCH * math.expm1(0.05)
nodes = math.ceil(math.log(1 + SPAN / STRETCH) / 0.05) + 1

print(f"temperature: {TEMPERATURE:.2f} K; RT/F: {1e3 / F_RT:.3f} mV")
print(f"bulk concentration of R: {BULK * 1e6:.2f} mmol/L")
print(f"D_R: {D_RED:.2e} cm2/s; D_O: {D_OX:.2e} cm2/s")
print(f"scan rate: {SCAN:.2f} V/s; sweep limits: +-{HALF_WINDOW:.2f} V")
print(f"disc radius: {RADIUS * 10:.2f} mm; area: {area:.5f} cm2")
print(f"exact peak constant psi_max: {psi_peak:.6f}")
print(f"exact peak position u: {u_peak:.4f} = {1e3 * u_peak / F_RT:.2f} mV (n=1)")
print(f"diffusion length unit sqrt(D_R/a): {unit_length * 1e4:.2f} um")
print(f"grid length L: {STRETCH * 1e4:.2f} um; L in that unit: "
      f"{STRETCH / unit_length:.4f}")
print(f"example grid delta: 0.05; spacing ratio: {math.exp(0.05):.4f}")
print(f"first spacing: {first_spacing * 1e4:.3f} um; grid nodes: {nodes}")
print(f"least grid depth: {SPAN * 1e4:.0f} um")
print(f"uniform grid of that spacing, nodes: {math.ceil(SPAN / first_spacing) + 1}")
print(f"potential step: {4e3 * HALF_WINDOW / 4800:.2f} mV; time steps: 4800")
for d, height, error in zip(deltas, heights, errors):
    guess = grid_error(u_peak, d, STRETCH)[0]
    print(f"delta {d:.2f}: simulated constant {height:.6f}, "
          f"error {error:.2e}, predicted grid error {guess:.2e}")
print(f"constant extrapolated from the last two grids: {extrapolated:.6f}")
for s, value in zip(stretches, plateau):
    print(f"fixed ratio 1.25, L = {s * 1e4:.2f} um: peak error {100 * value:.4f} %")
print(f"predicted plateau at ratio 1.25: {100 * fixed**2 / 16:.4f} %")
print(f"time-step error, 1 mV minus 0.5 mV steps: {sample[0] - sample[1]:.3e}; "
      f"predicted {time_wanted:.3e}")
print(f"scan-rate exponent of peak, 0.1 to 1 V/s: {exponent:.5f}")
print(f"largest drift of surface invariant, D_O = D_R/4: "
      f"{100 * np.max(np.abs(invariant - 1)):.4f} %")
print(f"peak separation, equal D: exact {1e3 * exact_gap:.2f} mV, simulated "
      f"{1e3 * (base_peaks[0][1] - base_peaks[1][1]):.2f} mV")
print(f"example peak current density, simulated: {ex_height * 1e6:.2f} uA/cm2")
print(f"example peak current density, Randles-Sevcik: "
      f"{psi_peak * current_scale() * 1e6:.2f} uA/cm2")
print(f"example peak current, simulated: {ex_height * area * 1e6:.3f} uA")
print(f"example return peak from zero current: {-ex_back * 1e6:.2f} uA/cm2")
print(f"half-wave shift from unequal D: "
      f"{1e3 * math.log(D_RED / D_OX) / (2 * F_RT):.2f} mV")
print(f"example peak potentials: {1e3 * ex_anodic:.2f} and "
      f"{1e3 * ex_cathodic:.2f} mV")
print(f"rough rate constant: {RATE:.2f} cm/s; kinetic number: {kinetic_number:.2f}")
print(f"finite rate: peak changes by {100 * (slow[0][0] / ex_height - 1):.2f} %, "
      f"separation {1e3 * (slow[0][1] - slow[1][1]):.2f} mV")
print(f"edge diffusion adds at the peak: {100 * edge_share:.2f} %")
print(f"charging, rough {CAPACITANCE * 1e6:.0f} uF/cm2, adds: "
      f"{100 * charging_share:.2f} %")
print(f"ohmic drop at peak, rough {RESISTANCE:.0f} ohm: "
      f"{1e3 * ex_height * area * RESISTANCE:.3f} mV")
print(f"upper estimate of migration share, ion charge {CHARGE}, rough {CONDUCTIVITY:.1f} S/cm: "
      f"{100 * migration_share:.3f} %")
print(f"nominal diffusion length sqrt(pi D t) over full scan: {reach * 1e4:.0f} um; "
      f"rough convection layer: {CONVECTION * 1e4:.0f} um")
print("every check passed")
```

Running it gives:

```
temperature: 298.15 K; RT/F: 25.693 mV
bulk concentration of R: 1.00 mmol/L
D_R: 7.00e-06 cm2/s; D_O: 6.00e-06 cm2/s
scan rate: 0.10 V/s; sweep limits: +-0.30 V
disc radius: 1.50 mm; area: 0.07069 cm2
exact peak constant psi_max: 0.446295
exact peak position u: 1.1089 = 28.49 mV (n=1)
diffusion length unit sqrt(D_R/a): 13.41 um
grid length L: 5.00 um; L in that unit: 0.3728
example grid delta: 0.05; spacing ratio: 1.0513
first spacing: 0.256 um; grid nodes: 97
least grid depth: 600 um
uniform grid of that spacing, nodes: 2342
potential step: 0.25 mV; time steps: 4800
delta 0.40: simulated constant 0.452149, error 5.85e-03, predicted grid error 5.85e-03
delta 0.20: simulated constant 0.447760, error 1.46e-03, predicted grid error 1.46e-03
delta 0.10: simulated constant 0.446662, error 3.67e-04, predicted grid error 3.66e-04
delta 0.05: simulated constant 0.446388, error 9.30e-05, predicted grid error 9.15e-05
constant extrapolated from the last two grids: 0.446296
fixed ratio 1.25, L = 5.00 um: peak error 0.4085 %
fixed ratio 1.25, L = 0.50 um: peak error 0.3211 %
fixed ratio 1.25, L = 0.05 um: peak error 0.3124 %
predicted plateau at ratio 1.25: 0.3112 %
time-step error, 1 mV minus 0.5 mV steps: 1.839e-05; predicted 1.796e-05
scan-rate exponent of peak, 0.1 to 1 V/s: 0.50005
largest drift of surface invariant, D_O = D_R/4: 0.0080 %
peak separation, equal D: exact 57.64 mV, simulated 57.63 mV
example peak current density, simulated: 224.81 uA/cm2
example peak current density, Randles-Sevcik: 224.76 uA/cm2
example peak current, simulated: 15.891 uA
example return peak from zero current: -167.06 uA/cm2
half-wave shift from unequal D: 1.98 mV
example peak potentials: 30.47 and -27.17 mV
rough rate constant: 0.10 cm/s; kinetic number: 19.16
finite rate: peak changes by -0.60 %, separation 59.97 mV
edge diffusion adds at the peak: 1.51 %
charging, rough 20 uF/cm2, adds: 0.89 %
ohmic drop at peak, rough 20 ohm: 0.318 mV
upper estimate of migration share, ion charge 4, rough 0.1 S/cm: 0.105 %
nominal diffusion length sqrt(pi D t) over full scan: 162 um; rough convection layer: 250 um
every check passed
```
